# The Rate Window of a Two-Gate Capacitance Transient Measurement: verification in Python

```python
"""
Result under test: the two-gate signal of an exponential capacitance transient,
  S(e) = dC * (exp(-e*t1) - exp(-e*t2)),
is largest at e = ln(t2/t1)/(t2-t1), which is 693 per second for 1 and 2 ms.
e: emission rate; t1, t2: sampling times; dC: initial capacitance deficit.
A temperature scan peaks at this rate if dC is independent of temperature.
Example: electron trap in an n-type silicon Schottky diode. SI units inside;
energies divided by the elementary charge are written in volts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0
t1, t2 = 1e-3, 2e-3


def signal(rate, first=t1, second=t2):
    return np.exp(-rate * first) - np.exp(-rate * second)


def window_rate(first, second):
    return np.log(second / first) / (second - first)


def peak_position(function, low, high):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-10})
    assert found.success
    return found.x


def peak_rate(function, first=t1, second=t2):
    return np.exp(peak_position(lambda x: function(np.exp(x)),
                               np.log(0.05 / second), np.log(20 / first)))


# Location, uniqueness, height and curvature of the maximum
for first, second in [(1e-3, 2e-3), (1e-3, 5e-3), (3e-3, 4e-3)]:
    numerical = peak_rate(lambda r: signal(r, first, second), first, second)
    assert abs(numerical / window_rate(first, second) - 1) < 2e-6
    centre = np.log(window_rate(first, second))
    step = 1e-3
    logs = [np.log(signal(np.exp(centre + s), first, second))
            for s in (-step, 0, step)]
    curvature = (logs[0] - 2 * logs[1] + logs[2]) / step**2
    expected = -np.exp(2 * centre) * first * second
    assert abs(curvature / expected - 1) < 1e-4
rate_star = window_rate(t1, t2)
rate_numerical = peak_rate(signal)
slopes = np.sign(np.diff(signal(np.geomspace(1, 2e4, 3000))))
assert slopes[0] > 0 and slopes[-1] < 0
assert np.count_nonzero(np.diff(slopes)) == 1
height = signal(rate_numerical)
assert abs(height - 0.25) < 1e-10
stiffness = rate_star**2 * t1 * t2
half_low = brentq(lambda r: signal(r) - height / 2, 1, rate_star)
half_high = brentq(lambda r: signal(r) - height / 2, rate_star, 2e4)
for root, sign in [(half_low, 1), (half_high, -1)]:
    formula = -np.log((1 + sign / np.sqrt(2)) / 2) / t1
    assert abs(root / formula - 1) < 1e-6

# Silicon trap and diode: rough typical trap data and chosen diode data
trap_depth, sigma = 0.42, 2e-19
m_long, m_trans = 0.916 * m0, 0.190 * m0
m_cond = 3 / (1 / m_long + 2 / m_trans)
m_dos = 6**(2 / 3) * (m_long * m_trans**2)**(1 / 3)
donors, traps = 1e21, 1e19
fraction = traps / donors
bias, barrier, area = 5.0, 0.80, 1e-6
eps = 11.7 * eps0


def band_density(T):
    return 2 * (2 * np.pi * m_dos * kB * T / h**2)**1.5


def thermal_speed(T):
    return np.sqrt(3 * kB * T / m_cond)


def emission(T, cross_section=sigma):
    return (cross_section * thermal_speed(T) * band_density(T)
            * np.exp(-trap_depth * q / (kB * T)))


def temperature_at(rate, cross_section=sigma):
    return brentq(lambda T: emission(T, cross_section) - rate, 150, 350)


T_star = temperature_at(rate_star)
T_scan = peak_position(lambda T: signal(emission(T)), 200, 280)
assert abs(T_scan - T_star) < 1e-4
T_low, T_high = temperature_at(half_low), temperature_at(half_high)
rate_slope = (trap_depth * q + 2 * kB * T_star) / (kB * T_star**2)
difference = np.log(emission(T_star + 0.01) / emission(T_star - 0.01)) / 0.02
assert abs(rate_slope / difference - 1) < 1e-5


# Depletion geometry and capacitance amplitude
def geometry(T):
    fermi_depth = kB * T / q * np.log(band_density(T) / donors)
    built_in = barrier - fermi_depth
    width = np.sqrt(2 * eps * (bias + built_in) / (q * donors))
    width_pulse = np.sqrt(2 * eps * built_in / (q * donors))
    edge = np.sqrt(2 * eps * (trap_depth - fermi_depth) / (q * donors))
    return built_in, width, width_pulse, edge


def active_weight(T):
    _, width, width_pulse, edge = geometry(T)
    return ((width - edge)**2 - (width_pulse - edge)**2) / width**2


def amplitude(T):
    return eps * area / geometry(T)[1] * fraction * active_weight(T) / 2


built_in, width, width_pulse, edge = geometry(T_star)
assert width_pulse > edge
x_left, x_right = (width_pulse - edge) / width, (width - edge) / width


def charge_moment(end):
    def integrand(x):
        filled = x_left < x < x_right
        return x * (1 - fraction * filled)
    return quad(integrand, 0, end, points=[x_left, x_right],
                epsabs=1e-12, epsrel=1e-12)[0]


new_width = brentq(lambda x: charge_moment(x) - 0.5, 0.99, 1.05)
relative_step = 1 - 1 / new_width
assert abs(relative_step / (fraction * active_weight(T_star) / 2) - 1) < 0.01

# Temperature-dependent amplitude
T_amp = peak_position(lambda T: 1e13 * amplitude(T) * signal(emission(T)),
                      200, 280)
shift_amp = np.log(emission(T_amp) / rate_star)
amp_slope = np.log(amplitude(T_star + 0.1) / amplitude(T_star - 0.1)) / 0.2
predicted_amp = amp_slope / rate_slope / stiffness
assert abs(shift_amp / predicted_amp - 1) < 0.05

# Finite sampling gates, averaged directly
gate = 1e-4


def gated_signal(rate):
    return quad(lambda s: signal(rate, t1 + s, t2 + s), -gate / 2, gate / 2,
                epsabs=1e-18, epsrel=1e-12)[0] / gate


shift_gate = np.log(peak_rate(gated_signal) / rate_star)
assert abs(shift_gate / (gate**2 / (12 * t1 * t2)) - 1) < 0.02


# Nonexponential capacitance at finite trap fraction
def finite_signal(rate):
    late = np.sqrt(1 - fraction * np.exp(-rate * t2))
    early = np.sqrt(1 - fraction * np.exp(-rate * t1))
    return (late - early) * 2 / fraction


shift_fraction = np.log(peak_rate(finite_signal) / rate_star)
assert abs(shift_fraction / (-fraction / (8 * np.log(2))) - 1) < 0.05

# Thermally assisted tunnelling at the largest field
field = 2 * (bias + built_in) / width


def field_exponent(T, mass):
    return (q * field * hbar)**2 / (24 * mass * (kB * T)**3)


def enhancement(T):
    return (np.exp(field_exponent(T, m_long))
            + 2 * np.exp(field_exponent(T, m_trans))) / 3


for mass in (m_long, m_trans):
    energy_scale = ((hbar * q * field)**2 / (2 * mass))**(1 / 3)
    a = energy_scale / (kB * T_star)
    low_limit = -40 / a
    with_field = quad(lambda x: airy(x)[0]**2 * np.exp(a * x),
                      low_limit, 12, limit=2000, epsabs=1e-11)[0]
    without_field = quad(lambda y: np.exp(-a * y**2) / np.pi, 0, np.inf)[0]
    ratio = with_field / without_field
    assert abs(ratio / np.exp(field_exponent(T_star, mass)) - 1) < 1e-6
T_field = peak_position(lambda T: signal(emission(T) * enhancement(T)),
                        200, 280)
shift_field = emission(T_field) / rate_star - 1

# Other omitted processes
gap, sigma_hole = 1.12, 1e-17
hole_rate = (sigma_hole * thermal_speed(T_star) * band_density(T_star)
             * np.exp(-(gap - trap_depth) * q / (kB * T_star)))
capture_time = 1 / (sigma * thermal_speed(T_star) * donors)
T_double = temperature_at(rate_star, 2 * sigma)
breakdown_rough = 3e7
assert hole_rate < 1e-2 * rate_star
assert field < breakdown_rough
cap = eps * area / width
step_cap = amplitude(T_star)

print(f"sampling times: {t1*1e3:.1f} and {t2*1e3:.1f} ms")
print(f"peak emission rate, formula: {rate_star:.3f} 1/s")
print(f"peak emission rate, numerical: {rate_numerical:.3f} 1/s")
print(f"time constant at peak: {1e3/rate_star:.4f} ms")
print(f"peak signal / initial deficit: {height:.4f}")
print(f"half-height rates: {half_low:.1f} and {half_high:.1f} 1/s")
print(f"peak stiffness e^2*t1*t2: {stiffness:.4f}")
print(f"trap depth: {trap_depth:.2f} eV")
print(f"electron capture cross-section: {sigma*1e4:.1e} cm2")
print(f"longitudinal, transverse masses: {m_long/m0:.3f}, {m_trans/m0:.3f} m0")
print(f"conductivity, density masses: {m_cond/m0:.3f}, {m_dos/m0:.3f} m0")
print(f"band density at peak: {band_density(T_star)*1e-6:.3e} cm^-3")
print(f"thermal speed at peak: {thermal_speed(T_star)*100:.3e} cm/s")
print(f"peak temperature, constant amplitude: {T_star:.2f} K")
print(f"half-height temperatures: {T_low:.2f} and {T_high:.2f} K")
print(f"log-rate slope at peak: {rate_slope:.4f} 1/K")
print(f"donor density: {donors*1e-6:.1e} cm^-3")
print(f"trap density: {traps*1e-6:.1e} cm^-3")
print(f"reverse bias: {bias:.1f} V; Schottky barrier: {barrier:.2f} V")
print(f"diode area: {area*1e6:.1f} mm2; relative permittivity: {eps/eps0:.1f}")
print(f"built-in voltage at peak: {built_in:.3f} V")
print(f"depletion width, reverse bias: {width*1e9:.0f} nm")
print(f"depletion width, filling pulse: {width_pulse*1e9:.0f} nm")
print(f"trap-crossing edge length: {edge*1e9:.0f} nm")
print(f"active depletion weight: {active_weight(T_star):.4f}")
print(f"diode capacitance: {cap*1e12:.2f} pF")
print(f"initial capacitance deficit: {step_cap*1e15:.1f} fF")
print(f"peak difference signal: {height*step_cap*1e15:.1f} fF")
print(f"amplitude slope: {amp_slope*100:.4f} percent/K")
print(f"amplitude effect on peak rate: {100*np.expm1(shift_amp):+.3f} percent")
print(f"amplitude effect on peak temperature: {T_amp-T_star:+.3f} K")
print(f"gate width: {gate*1e3:.2f} ms")
print(f"gate effect on peak rate: {100*np.expm1(shift_gate):+.4f} percent")
print(f"trap fraction: {fraction:.3f}")
print(f"fraction effect on rate: {100*np.expm1(shift_fraction):+.4f} percent")
print(f"largest field: {field*1e-8:.4f} MV/cm")
print(f"rough breakdown field: {breakdown_rough*1e-8:.1f} MV/cm")
print(f"field enhancement at largest field: {enhancement(T_star):.4f}")
print(f"field effect on peak temperature: {T_field-T_star:+.3f} K")
print(f"zero-field rate at shifted peak: {100*shift_field:+.2f} percent")
print(f"band gap used for hole estimate: {gap:.2f} eV")
print(f"assumed hole cross-section: {sigma_hole*1e4:.1e} cm2")
print(f"estimated hole emission rate: {hole_rate:.2e} 1/s")
print(f"electron capture time in filling: {capture_time*1e9:.1f} ns")
print(f"electron density / band density: {donors/band_density(T_star):.2e}")
print(f"peak shift if cross-section doubles: {T_double-T_star:+.2f} K")
print("finished without a failed check")
```

Running it gives:

```
sampling times: 1.0 and 2.0 ms
peak emission rate, formula: 693.147 1/s
peak emission rate, numerical: 693.147 1/s
time constant at peak: 1.4427 ms
peak signal / initial deficit: 0.2500
half-height rates: 158.3 and 1921.1 1/s
peak stiffness e^2*t1*t2: 0.9609
trap depth: 0.42 eV
electron capture cross-section: 2.0e-15 cm2
longitudinal, transverse masses: 0.916, 0.190 m0
conductivity, density masses: 0.258, 1.060 m0
band density at peak: 1.887e+19 cm^-3
thermal speed at peak: 2.030e+07 cm/s
peak temperature, constant amplitude: 234.06 K
half-height temperatures: 219.80 and 244.98 K
log-rate slope at peak: 0.0975 1/K
donor density: 1.0e+15 cm^-3
trap density: 1.0e+13 cm^-3
reverse bias: 5.0 V; Schottky barrier: 0.80 V
diode area: 1.0 mm2; relative permittivity: 11.7
built-in voltage at peak: 0.601 V
depletion width, reverse bias: 2691 nm
depletion width, filling pulse: 882 nm
trap-crossing edge length: 535 nm
active depletion weight: 0.6253
diode capacitance: 38.49 pF
initial capacitance deficit: 120.3 fF
peak difference signal: 30.1 fF
amplitude slope: 0.1092 percent/K
amplitude effect on peak rate: +1.167 percent
amplitude effect on peak temperature: +0.119 K
gate width: 0.10 ms
gate effect on peak rate: +0.0417 percent
trap fraction: 0.010
fraction effect on rate: -0.1810 percent
largest field: 0.0416 MV/cm
rough breakdown field: 0.3 MV/cm
field enhancement at largest field: 1.0264
field effect on peak temperature: -0.268 K
zero-field rate at shifted peak: -2.58 percent
band gap used for hole estimate: 1.12 eV
assumed hole cross-section: 1.0e-13 cm2
estimated hole emission rate: 3.24e-02 1/s
electron capture time in filling: 24.6 ns
electron density / band density: 5.30e-05
peak shift if cross-section doubles: -6.91 K
finished without a failed check
```
